# Charge-voltage curve of a coaxial capacitor with a cubic dielectric

A DRAM cell stores its bit as charge on a tall, thin pillar wrapped in a high-permittivity oxide and an outer electrode. At half a volt across a few nanometres the field is near 1 MV/cm, and the permittivity of a soft oxide falls as the field rises. Because the field is strongest at the inner electrode, the film has no single permittivity. How much charge does the cell hold at a given voltage, and how accurately can it be computed?

## Model and conventions

The inner electrode has radius $a$, the outer one radius $b$, and the length $H$ is much greater than $b$. The film is isotropic, uniform and free of hysteresis and space charge; the electrodes are perfect conductors. The inner electrode carries charge $\lambda$ per unit length, and $U$ is its potential minus that of the outer one. Fields are counted positive outward, so $U=\int_a^b E\,dr$. The algebra is in atomic units, where $\varepsilon_0=1/(4\pi)$; with $\varepsilon_0$ kept as a symbol, the same formulas hold in SI.

The material law is

$$E=\alpha P+\beta P^3,\qquad D=\varepsilon_0E+P,\qquad \alpha,\beta>0.$$

The cubic term belongs in $E(P)$. The alternative $D=\varepsilon E-\gamma E^3$ with $\gamma>0$ also gives a falling permittivity, but its $D$ turns over at $E^2=\varepsilon/(3\gamma)$, beyond which a larger field would hold less charge.

Gauss's law on a cylinder of radius $r$ gives $2\pi rD=\lambda$, so

$$rD(r)=k,\qquad k=\lambda/(2\pi).$$

The displacement is thus known everywhere once $k$ is known, whatever the dielectric does. What remains is a local equation at each radius and one scalar equation for $k$.

## The local field

Substituting $E(P)$ into $D$ gives

$$AP+BP^3=D,\qquad A=1+\varepsilon_0\alpha,\quad B=\varepsilon_0\beta.$$

The left side increases with $P$, so there is one real root. Put $p=A/B$ and $P=2\sqrt{p/3}\,\sinh\theta$. Since $p\sqrt{p/3}=3(p/3)^{3/2}$,

$$P^3+pP=2(p/3)^{3/2}\left(4\sinh^3\theta+3\sinh\theta\right)=2(p/3)^{3/2}\sinh3\theta .$$

This must equal $D/B$, hence

$$P=2\sqrt{\frac p3}\,\sinh\left[\frac13\,\mathrm{arsinh}\frac{D}{2B(p/3)^{3/2}}\right].$$

The form matters for rounding. Writing $2\sinh\theta$ as $e^\theta-e^{-\theta}$, which is what a difference of cube roots amounts to, subtracts nearly equal numbers when $D$ is small. Library functions for sinh and arsinh that are accurate near zero avoid this.

The field should then be formed as $\alpha P+\beta P^3$, a sum of terms of one sign. The equivalent $(D-P)/\varepsilon_0$ magnifies a relative error in $D$ or $P$ by about $D/(\varepsilon_0E)$, the local relative permittivity, which is near 100 here.

## The voltage in closed form

Use $D$ as the integration variable: $r=k/D$ and $dr=-k\,dD/D^2$. The inner radius corresponds to the larger value $D_a=k/a$, so the minus sign reverses the limits:

$$V(k)=\int_a^bE\,dr=k\int_{D_b}^{D_a}\frac{E}{D^2}\,dD .$$

Integrate by parts with $D^{-2}dD=d(-1/D)$. The boundary term is $k(-E_a/D_a+E_b/D_b)=bE_b-aE_a$, and

$$V=bE_b-aE_a+kL,\qquad L=\int_{D=D_b}^{D_a}\frac{dE}{D}=\int_{P_b}^{P_a}\frac{\alpha+3\beta P^2}{P(A+BP^2)}\,dP .$$

Split the numerator as

$$\alpha+3\beta P^2=\frac{\alpha}{A}(A+BP^2)+cP^2,\qquad c=3\beta-\frac{\alpha B}{A}.$$

The first part integrates to $(\alpha/A)\ln P$ and the second to $(c/2B)\ln(A+BP^2)$. With $B=\varepsilon_0\beta$, $c/(2B)=3/(2\varepsilon_0)-\alpha/(2A)$, so

$$L=\frac{\alpha}{A}\ln\frac{P_a}{P_b}+\left(\frac{3}{2\varepsilon_0}-\frac{\alpha}{2A}\right)\ln\frac{A+BP_a^2}{A+BP_b^2}.$$

Two local solutions, one at each electrode, therefore give the voltage without a radial grid or a discretization error.

$L$ is also the slope of $V(k)$. Differentiate $V=k\int_{k/b}^{k/a}E\,D^{-2}dD$: the prefactor contributes $V/k$, and the moving limits contribute

$$k\left[\frac1a\frac{E_aa^2}{k^2}-\frac1b\frac{E_bb^2}{k^2}\right]=\frac{aE_a-bE_b}{k}.$$

The sum is $(V+aE_a-bE_b)/k=L$. Since $\lambda=2\pi k$, the differential capacitance per length is $d\lambda/dU=2\pi/L$.

**Two limits.** As $k\to0$, $P\to D/A$, so $P_a/P_b\to b/a$, the second logarithm vanishes, and $L\to(\alpha/A)\ln(b/a)$. This is the linear capacitor, with permittivity $A/\alpha=\varepsilon_0\varepsilon_r$. As $k\to\infty$, $BP^3$ dominates $D$, so $P\propto D^{1/3}$. The two logarithms tend to $\frac13\ln(b/a)$ and $\frac23\ln(b/a)$; the terms in $\alpha/A$ cancel and $L\to\ln(b/a)/\varepsilon_0$. Within this model the differential capacitance falls towards its vacuum value, as the polarization can no longer follow.

## One root, approached from above

Differentiating the two material relations with respect to $P$ gives

$$\frac{dE}{dD}=\frac{\alpha+3\beta P^2}{A+3BP^2}.$$

This is positive. Its derivative with respect to $s=P^2$ is

$$\frac{3\beta(A+3Bs)-3B(\alpha+3\beta s)}{(A+3Bs)^2}=\frac{3(\beta A-\alpha B)}{(A+3Bs)^2}=\frac{3\beta}{(A+3Bs)^2}>0,$$

because $\beta A-\alpha B=\beta+\varepsilon_0\alpha\beta-\varepsilon_0\alpha\beta$. So $E$ is an increasing, convex function of $D$ for $D>0$. Since $V(k)=\int_a^bE(k/r)\,dr$, $V$ is increasing and convex too. Its slope never drops below $c_1=(\alpha/A)\ln(b/a)$, so it reaches every positive $U$ once. For negative $U$, solve with $|U|$ and reverse the sign of the charge.

Start from the linear charge $k_0=U/c_1$. Because $V(k_0)\ge c_1k_0=U$, it is an upper bound on the root $k_*$. The Newton step, after inserting $V=bE_b-aE_a+kL$, is

$$k_{n+1}=k_n-\frac{V(k_n)-U}{L(k_n)}=\frac{U+aE_a-bE_b}{L}\bigg|_{k_n}.$$

If $k_n\ge k_*$, then $V(k_n)\ge U$ and the step does not go up. A convex curve lies above its tangent, so at $k_*$

$$U=V(k_*)\ge V(k_n)+L(k_n)(k_*-k_n),$$

which rearranges to $k_{n+1}\ge k_*$. The iterates descend, never cross the root, and so converge; at the limit the step vanishes, which requires $V=U$. In exact arithmetic no bracketing or damping is needed.

The algorithm for $U>0$ is:

1. Set $k=UA/[\alpha\ln(b/a)]$.
2. Form $D_a=k/a$ and $D_b=k/b$; solve for $P_a,P_b$ and then $E_a,E_b$.
3. Evaluate $L$ and replace $k$ by $(U+aE_a-bE_b)/L$.
4. Repeat from step 2 until the relative change is below the chosen tolerance. Report $\lambda=2\pi k$ and, from the final $k$, $2\pi/L$.

## Error analysis

**Iteration error.** By the mean value theorem $V(k_n)-U=V'(\xi)(k_n-k_*)$, and $V'\ge c_1$. Therefore

$$0\le k_n-k_*\le\frac{V(k_n)-U}{c_1},$$

a bound available at every step. Close to the root, a Taylor expansion gives the usual quadratic law

$$k_{n+1}-k_*\approx\frac{V''}{2V'}(k_n-k_*)^2 .$$

Far above it, where $V\gg U$, a step multiplies $k$ by about $1-1/n$, with $n=kL/V$ the local exponent of $V(k)$. This exponent lies between 1 and 3, so the slowest case is a factor $2/3$, reached only where $V$ is nearly proportional to $k^3$; at still larger $k$, where $V$ turns linear again, the step cuts deeper. A strongly nonlinear film can thus need a few slow steps before the quadratic phase.

**Conditioning.** A small error $\delta V$ in the voltage, whether from rounding or from the applied bias, changes the charge by

$$\frac{\delta k}{k}=\frac{\delta V}{kL}.$$

Convexity and $V(0)=0$ give $kL\ge V$, so the relative error of the charge does not exceed that of the voltage, to first order.

**Cancellation.** When $BP^2/A\ll1$, the second logarithm in $L$ should be computed as $\ln(1+x_a)-\ln(1+x_b)$ with $x=BP^2/A$, using a routine made for small $x$; forming $1+x$ first discards digits of $x$. A second cancellation appears for a thin film on a wide pillar. There $aE_a$ exceeds $V$ by a factor of about $a/(b-a)$, and relative rounding errors grow by about that factor. For an extremely small $(b-a)/a$, direct quadrature of $E(r)$ is the better choice.

**Truncation to a cubic voltage law.** Put $P=D/A+p_3D^3+p_5D^5+\dots$ into $AP+BP^3=D$. The third order requires $Ap_3+B/A^3=0$, the fifth $Ap_5+3Bp_3/A^2=0$. Hence $p_3=-B/A^4$ and $p_5=3B^2/A^7$. From $E=(D-P)/\varepsilon_0$,

$$E=\frac{\alpha}{A}D+\frac{\beta}{A^4}D^3-\frac{3\varepsilon_0\beta^2}{A^7}D^5+\dots$$

Integrating the first two terms with $D=k/r$ gives

$$V\approx c_1k+c_3k^3,\qquad c_3=\frac{\beta}{2A^4}\left(\frac1{a^2}-\frac1{b^2}\right).$$

The omitted term integrates to $-(3\varepsilon_0\beta^2/4A^7)(a^{-4}-b^{-4})k^5$. Dividing by $c_3k^3$ and factoring $a^{-4}-b^{-4}$ gives

$$\frac{V_5}{V_3}=-\frac{3\varepsilon_0\beta k^2}{2A^3}\left(\frac1{a^2}+\frac1{b^2}\right).$$

The cubic law is good when this ratio is small. It overestimates the voltage and so underestimates the charge at fixed $U$, at this order.

## A pillar capacitor in the TiO$_2$ regime

Take $a=10$ nm, $b=18$ nm, $H=1000$ nm, $U=0.5$ V and zero-field relative permittivity $\varepsilon_r=100$. Then $\alpha=1/[\varepsilon_0(\varepsilon_r-1)]=0.11408$ (MV/cm)/(µC/cm²) and $A=1.0101$. The nonlinear coefficient is a round model value, $\beta=2\times10^{-4}$ (MV/cm)/(µC/cm²)³. The zero-field capacitance is $C_0=2\pi\varepsilon_0\varepsilon_rH/\ln(b/a)=9.465$ fF.

The linear charge, 4.7324 fC, starts the iteration. At that charge the cubic term $c_3k^3$ is 0.0284 V, so the voltage is too high by about this amount. The slope is about $(0.5+3\times0.0284)/4.7324=0.124$ V/fC, and the first correction is about 0.23 fC. The full formulas give the sequence

$$4.7323720,\quad4.5032105,\quad4.5016093,\quad4.5016092\ \text{fC}.$$

The extra digits are shown for the convergence alone. At the root, the cubic law gives $V''/(2V')\approx0.030$ per fC in terms of charge. The initial error of 0.2308 fC should thus become $0.030\times0.2308^2\approx0.0016$ fC, as it does.

The result is $Q=4.50$ fC, or $2.81\times10^4$ electrons; the line charge is 2.81 e/angstrom. The corresponding constant is $k=71.645$ nm µC/cm².

At the inner electrode $D_a=7.1645$ µC/cm² and the local root is $P_a=7.0866$ µC/cm². The field is

$$E_a=0.11408\times7.0866+2\times10^{-4}\times7.0866^3=0.8084+0.0712=0.8796\ \text{MV/cm}.$$

At the outer electrode $P_b=3.9394$ µC/cm² and $E_b=0.4616$ MV/cm. The field ratio is 1.905, against $b/a=1.8$ for a linear film: $E/D$ rises with $D$, which concentrates the voltage further near the pillar.

With 1 MV/cm times 1 nm equal to 0.1 V, the first part of $kL$ is

$$0.1\times71.645\times\frac{0.11408}{1.0101}\ln\frac{7.0866}{3.9394}=0.4751\ \text{V}.$$

The second logarithm is only $6.08\times10^{-4}$, but its coefficient is 16.88 (MV/cm)/(µC/cm²), so it adds 0.0736 V. The voltage closes as

$$V=0.8310-0.8796+0.5487=0.5000\ \text{V (within rounding)}.$$

The conditioning factor is $U/(kL)=0.5/0.5487=0.91$: a 1% error in bias changes the charge by about 0.91%. The coefficient $\beta$ matters less. At the solved charge $c_3k^3=0.0244$ V, so a 10% increase in $\beta$ lowers the charge by about $0.1\times0.0244/0.5487=0.44\%$.

Repeating the solution at other voltages gives:

| $U$ (V) | $Q$ (fC) | $C_0U$ (fC) | $dQ/dU$ (fF) | $E_a$ (MV/cm) |
|---|---|---|---|---|
| 0.10 | 0.944 | 0.946 | 9.40 | 0.17 |
| 0.25 | 2.334 | 2.366 | 9.09 | 0.43 |
| 0.50 | 4.502 | 4.732 | 8.20 | 0.88 |
| 1.00 | 8.117 | 9.465 | 6.33 | 1.87 |
| 1.50 | 10.926 | 14.197 | 5.00 | 2.96 |

At 0.5 V the charge is 4.9% below linear, but the differential capacitance is 13% below $C_0$. The cubic law explains the difference: its voltage correction is $c_3k^3$, while its slope correction is three times as large relative to $k$.

Solving $c_1k+c_3k^3=U$ instead of the full problem gives 4.5013 fC, low by 0.0003 fC. The error estimate agrees: $V_5/V_3=-1.7\times10^{-3}$, so $V_5\approx-4\times10^{-5}$ V, and dividing by $kL$ gives a relative charge error near $8\times10^{-5}$. For this film at 0.5 V the cubic law is sufficient, and at 1.5 V it is low by 0.16%; the full local solution is needed when $\varepsilon_0\beta D^2$ is no longer small.

## Energy and the role of curvature

Charging work per length is $\int V\,d\lambda$. Since $d\lambda=2\pi\,dk$ and $dk=r\,dD$ at fixed $r$, this equals $\int_a^b2\pi r\left(\int E\,dD\right)dr$. With $dD=\varepsilon_0dE+dP$, the inner integral is the stored energy density

$$u=\frac{\varepsilon_0E^2}{2}+\frac{\alpha P^2}{2}+\frac{\beta P^4}{4}.$$

Integrating the voltage over charge numerically gives 1.098 fJ for the cell. This is below $QU/2=1.125$ fJ because $V$ is convex: the charging curve lies below the straight line to its end point.

Curvature of the electrodes also affects the loss of charge. Compare a flat film of the same thickness $t=b-a$, material and voltage. To leading order the fractional loss is the cubic voltage correction, evaluated at the linear charge, divided by $U$. With the linear field $E_0=\alpha D/A$, this is

$$\delta=\frac{\beta}{A\alpha^3U}\int E_0^3\,dr .$$

Both films have the same mean field $U/t$, and Jensen's inequality says that the mean of $E_0^3$ is at least the cube of the mean. The coaxial film therefore loses the larger fraction at this order. The full solutions give 4.88% for the coaxial film and 4.53% for the flat one.

## What a real cell adds

The dimensions and permittivity are roughly those of a pillar DRAM capacitor with a rutile TiO$_2$ film, and a capacitance near 10 fF is of the right order. The value of $\beta$ is a model choice, not a measurement. It corresponds to a strong low-bias drop, $dQ/dU\approx C_0(1-0.68\,U^2)$ with $U$ in volts. Many high-permittivity films, such as ZrO$_2$ and HfO$_2$, instead show a capacitance that rises with bias, which a law with $\beta>0$ does not describe, so the sign and size must be measured for a given film. At 1.5 V, $\beta P_a^2/\alpha\approx0.5$, and higher powers of $P$, omitted from the law, need not be small. Among the corrections to the static charge estimated here, leakage aside, the largest reduction comes from imperfect screening in the electrodes. Give each electrode a rough effective screening length $s=0.01$ nm, which adds $Ds/\varepsilon_0$ to the voltage. Solving $V(k)+ks(1/a+1/b)/\varepsilon_0=U$ lowers the charge by 19%, about four times the nonlinear loss. Rutile is also anisotropic, with relative permittivities of roughly 90 and 170 along its different axes. Isotropic films with these values, at the same $\beta$, would hold 4.10 and 6.72 fC; this shows the scale of the uncertainty, not the result for a particular texture. Warming from 300 to 358 K, with a rough permittivity change of $-10^{-3}$ per kelvin relative to its value at 300 K and fixed $\beta$, removes 5%. The capped end adds charge on the scale of the radii over $H$: about 0.7% for a flat cap and 1.3% for a hemispherical one here, and more for a wider pillar at the same film thickness.

Breakdown and leakage limit the voltage range. Against a rough breakdown field of 3 MV/cm, the inner sidewall field at 0.5 V is 29%, but at 1.5 V it is 99%, so the last table row is not a safe operating point. The tip of the pillar sees more: a hemispherical cap with the same radii has 1.2 MV/cm at 0.5 V and 4.5 MV/cm at 1.5 V, and sharp edges raise the field further. In a film that breaks down at 1.5 MV/cm, the 1 V row would be excluded too. For leakage take the reversed polarity, in which electrons leave the inner electrode, where the field is highest. With a rough barrier $\Phi=1.1$ eV and the free-electron mass, the WKB exponent $-2\int_a^b\sqrt{2m(\Phi-e\,\Delta\phi)}\,dr/\hbar$, where $\Delta\phi(r)$ is the voltage dropped between $a$ and $r$, gives a tunnelling probability of order $10^{-32}$. Direct tunnelling through the whole film is negligible.

Emission over the barrier is not so safely small. The thermionic current density is $J=A_RT^2\exp[-(\Phi-\Delta)/k_BT]$, with the free-electron Richardson constant $A_R$. The image-force lowering is $\Delta=e\sqrt{eE_a/(4\pi\varepsilon_0\varepsilon_{\rm opt})}$, or 0.135 eV for a rough optical permittivity of 7. At 358 K this gives $4\times10^{-7}$ A/cm². Held at its initial value for a 64 ms refresh interval and divided by $D_a$, it removes 0.35% of the charge; with a 1.0 eV barrier it removes 9%. These figures count only electrons that pass over the barrier. Thermally excited electrons that tunnel just below its top add to the current, by a comparable amount for the free-electron mass and by about five times as much for a tunnelling mass of 0.3 of it. Electrode screening works the other way: it lowers $E_a$ to 0.69 MV/cm and the over-barrier current by about 40%. The figures are thus orders of magnitude and not upper bounds. Leakage through defects is not included either.

## Where the method stops

The proof of a unique charge needs $\alpha>0$. If $-1/\varepsilon_0<\alpha<0$ with $\beta>0$, then $A>0$, the local root is still unique and the voltage formula still holds. But the initial slope $(\alpha/A)\ln(b/a)$ is negative while the slope at large charge is positive. The voltage first falls below zero and then rises, so by oddness a small enough voltage has several charges, and the linear starting value has the wrong sign. A ferroelectric film described by such a law therefore needs a rule for selecting the state, and a model of domains and switching, beyond this algorithm.
